# Conformal Filling and Trapped Voids from One Distance Map: a program that tests the result

```python
"""
Result under test: conformal ALD in a 2D cross-section needs ONE distance map.
d(x)  distance from gas point x to the original solid (nm)
g     growth per cycle (nm);  h  pixel size (nm)
m(x)  best bottleneck of d over all paths from the outside gas to x
Live gas after n cycles = outside-connected part of {d > n g}.
x is sealed at cycle ceil(m/g) and stays void if d(x) > g ceil(m/g).
The cross-section is a trench with two bows; depth z is positive downward.
"""
import heapq
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import PchipInterpolator
from scipy.ndimage import distance_transform_edt, label, maximum_position
from scipy.spatial import cKDTree

TINY = 1e-9
ROOT2 = np.sqrt(2.0)
GROWTH = 0.11
N_CYCLES = 220
DEPTH = 300.0
KNOT_Z = [0.0, 30.0, 100.0, 170.0, 230.0, 300.0]
KNOT_HALF = [22.0, 18.0, 30.0, 15.0, 26.0, 10.0]
half_width = PchipInterpolator(KNOT_Z, KNOT_HALF)
NECKS = [15.0, 18.0]                       # lower neck, upper neck
LOBES = [(170.0, 300.0), (30.0, 170.0)]    # depth range below each neck
CENTRES = [230.0, 100.0]                   # widest depth of each bow


def trench(h):
    """Boolean gas mask with pixel-centre coordinates x and z."""
    x = -40.0 + h * (np.arange(round(80 / h)) + 0.5)
    z = -40.0 + h * (np.arange(round(350 / h)) + 0.5)
    half = np.where(z < 0, 1e6, half_width(np.clip(z, 0, DEPTH)))
    half = np.where(z > DEPTH, -1.0, half)
    return np.abs(x)[None, :] < half[:, None], x, z


def split_outside(open_gas):
    """Part of the open gas joined to the top-left (outside) pixel."""
    labels, _ = label(open_gas)
    assert labels[0, 0] > 0
    return labels == labels[0, 0]


def run_cycles(dist, step, cycles):
    """One distance map, one connectivity test per cycle."""
    live = dist > 0
    sealed = np.full(dist.shape, -1)
    for n in range(cycles + 1):
        open_gas = live & (dist > n * step + TINY)
        live = split_outside(open_gas)
        sealed[open_gas & ~live] = n
    return sealed


def run_recomputed(gas, h, step, cycles):
    """Distance map computed afresh from the pixelated film each cycle."""
    live = gas.copy()
    sealed = np.full(gas.shape, -1)
    for n in range(1, cycles + 1):
        open_gas = live & (distance_transform_edt(live) * h > step + TINY)
        live = split_outside(open_gas)
        sealed[open_gas & ~live] = n
    return sealed


def find_voids(sealed, dist, step, h):
    """Resolved voids, ordered by sealing cycle, and unresolved area."""
    labels, count = label(sealed >= 0)
    sizes = np.bincount(labels.ravel(), minlength=count + 1)
    peaks = maximum_position(dist, labels, np.arange(1, count + 1))
    voids, unresolved = [], 0.0
    for k, peak in enumerate(peaks, start=1):
        cycle = int(sealed[peak])
        radius = dist[peak] - cycle * step
        if radius > 3 * h / ROOT2:
            voids.append(dict(cycle=cycle, radius=radius,
                              area=sizes[k] * h * h, mask=labels == k))
        else:
            unresolved += sizes[k] * h * h
    return sorted(voids, key=lambda v: v["cycle"]), unresolved


def widest_path(dist):
    """m(x) by a best-first search from the outside pixel."""
    padded = np.pad(dist, 1, constant_values=-1.0)
    width = padded.shape[1]
    value = padded.ravel().tolist()
    best = [-1.0] * len(value)
    start = width + 1
    best[start] = value[start]
    heap = [(-value[start], start)]
    while heap:
        negative, i = heapq.heappop(heap)
        for j in (i - 1, i + 1, i - width, i + width):
            if value[j] > 0 and best[j] < 0:
                best[j] = min(-negative, value[j])
                heapq.heappush(heap, (-best[j], j))
    return np.array(best).reshape(padded.shape)[1:-1, 1:-1]


# ---- true distances to the sampled wall, independent of the pixels
H = 0.25
gas, x, z = trench(H)
centre_dist = distance_transform_edt(gas) * H
zs = np.arange(0, DEPTH + 0.01, 0.02)
zs = np.minimum(zs, DEPTH)
bs = half_width(zs)
top = np.arange(KNOT_HALF[0], 40.01, 0.02)
floor = np.arange(-KNOT_HALF[-1], KNOT_HALF[-1] + 0.01, 0.02)
wall = np.vstack([np.column_stack([bs, zs]), np.column_stack([-bs, zs]),
                  np.column_stack([top, 0 * top]),
                  np.column_stack([-top, 0 * top]),
                  np.column_stack([floor, 0 * floor + DEPTH])])
tree = cKDTree(wall)
rows, cols = np.nonzero(gas)
true_dist = np.zeros(gas.shape)
true_dist[rows, cols] = tree.query(np.column_stack([x[cols], z[rows]]))[0]
excess = (centre_dist - true_dist)[gas]
assert excess.min() > -0.011          # wall samples are 0.02 nm apart
assert excess.max() < ROOT2 * H + 0.011


def lobe_area(thickness, lobe):
    """Area with true distance above the thickness, within a depth range."""
    inside = (z > lobe[0]) & (z < lobe[1])
    return np.count_nonzero(true_dist[inside] > thickness) * H * H


# ---- main run and comparison with true distances, three pixel sizes
exact_cycle = [int(np.ceil(b / GROWTH)) for b in NECKS]
exact_area = [lobe_area(n * GROWTH, l) for n, l in zip(exact_cycle, LOBES)]
perimeter = [(lobe_area(n * GROWTH, l) - lobe_area(n * GROWTH + 0.5, l)) / 0.5
             for n, l in zip(exact_cycle, LOBES)]
grid_results = {}
for h in (1.0, 0.5, H):
    g_mask, _, _ = trench(h)
    estimate = distance_transform_edt(g_mask) * h - h / 2
    sealed = run_cycles(estimate, GROWTH, N_CYCLES)
    voids, unresolved = find_voids(sealed, estimate, GROWTH, h)
    assert len(voids) == 2
    for v, neck, area, per in zip(voids, NECKS, exact_area, perimeter):
        assert abs(v["cycle"] * GROWTH - neck) < 1.21 * h + GROWTH
        assert abs(v["area"] - area) < per * (ROOT2 * h + GROWTH)
    grid_results[h] = (voids, unresolved)
    if h == 0.5:      # cycle loop against the widest-path criterion
        times = np.arange(N_CYCLES + 1) * GROWTH + TINY
        bottleneck = widest_path(estimate)
        index = np.searchsorted(times, bottleneck, side="left")
        clipped = np.minimum(index, N_CYCLES)
        is_void = (g_mask & (index <= N_CYCLES)
                   & (estimate > times[clipped]))
        assert np.array_equal(np.where(is_void, index, -1), sealed)
voids, unresolved = grid_results[H]
for v, area in zip(voids, exact_area):
    assert abs(v["area"] / area - 1) < 0.05

# ---- distance to the grown film equals d - t, also after a pinch-off
film = 16.0
open_gas = centre_dist > film + TINY
live = split_outside(open_gas)
assert np.any(open_gas & ~live)
shift = (distance_transform_edt(live) * H - (centre_dist - film))[live]
assert shift.min() > -H / ROOT2 - TINY and shift.max() < ROOT2 * H + TINY

# ---- physical step-by-step growth bracketed by the single-map result
coarse = 4.0
one_map, _ = find_voids(run_cycles(centre_dist, coarse, 5),
                        centre_dist, coarse, H)
stepwise, _ = find_voids(run_recomputed(gas, H, coarse, 5),
                         centre_dist, coarse, H)
assert len(one_map) == len(stepwise) == 2
for a, b in zip(one_map, stepwise):
    assert a["cycle"] == b["cycle"]
    assert b["mask"][a["mask"]].all()
    lag_limit = a["cycle"] * ROOT2 * H
    assert centre_dist[b["mask"]].min() > a["cycle"] * coarse - lag_limit

# ---- rounding loss of the recomputed map when g is near the pixel size
g_half, x_half, z_half = trench(0.5)
probe = (np.argmin(np.abs(z_half - 230)), np.argmin(np.abs(x_half)))
loss_step = 0.7
map_half = distance_transform_edt(g_half) * 0.5 - 0.25
cycle_single = run_cycles(map_half, loss_step, 34)[probe]
cycle_redone = run_recomputed(g_half, 0.5, loss_step, 34)[probe]
assert 0 < cycle_single < cycle_redone
stalled = np.count_nonzero(
    g_half & (distance_transform_edt(g_half) * 0.5 <= GROWTH))

# ---- circular cavity behind a slot: void area in closed form
R, w, hc = 20.0, 8.0, 0.05
xc = -22 + hc * (np.arange(round(44 / hc)) + 0.5)
zc = -38 + hc * (np.arange(round(60 / hc)) + 0.5)
X, Z = np.meshgrid(xc, zc)
cavity = (X**2 + Z**2 < R**2) | ((np.abs(X) < w) & (Z < 0)) | (Z < -26)
cavity_open = distance_transform_edt(cavity) * hc - hc / 2 > w + TINY
cavity_grid = np.count_nonzero(
    cavity_open & ~split_outside(cavity_open)) * hc**2
alpha = np.arcsin(w / R)
disc_area = np.pi * (R - w)**2
cavity_formula = (disc_area + w * np.sqrt(R**2 - w**2)
                  - alpha * (R - w)**2 - w**2 * (np.pi / 2 - alpha))
cavity_edge = 2 * (np.pi - alpha) * (R - w) + 2 * w * (np.pi / 2 - alpha)
assert abs(cavity_grid - cavity_formula) < cavity_edge * hc
assert cavity_edge * hc < 0.5 * (cavity_formula - disc_area)


# ---- free-molecular transmission of a slot of unit width, diffuse walls
def slot_transmission(length, n=800):
    dz = length / n
    s = (np.arange(n) + 0.5) * dz
    kernel = 0.5 / ((s[:, None] - s[None, :])**2 + 1)**1.5
    to_inlet = 0.5 * (1 - s / np.sqrt(s**2 + 1))
    escape = np.linalg.solve(np.eye(n) - kernel * dz, to_inlet[::-1])
    direct = np.sqrt(length**2 + 1) - length
    return direct + 2 * np.sum(to_inlet * escape) * dz


slot_ratio = {L: slot_transmission(L) * (1 + 3 * L / 8)
              for L in (5, 10, 20, 50)}
assert all(1.0 < r < 1.8 for r in slot_ratio.values())

# ---- neglected effects, rough typical process values
temperature, pressure_torr, pulse = 473.0, 0.1, 0.1
molecule, mass_u, density = 0.6, 72.1, 3.0
sites = GROWTH * 2 * density * 1e-21 * const.N_A / 101.96
kT = const.k * temperature
flux = (pressure_torr * const.torr
        / np.sqrt(2 * np.pi * mass_u * const.atomic_mass * kT)) * 1e-18
dose = flux * pulse
pulse_needed = []
for neck, centre, per in zip(NECKS, CENTRES, perimeter):
    za = np.arange(0.05, centre, 0.1)
    axis = tree.query(np.column_stack([0 * za, za]))[0]
    gap = 2 * (axis - (neck - molecule / 2))
    assert gap.min() > 0.5 * molecule
    resistance = 1 / gap[0] + 0.375 * np.sum(0.1 / gap**2)
    pulse_needed.append(sites * per * resistance / flux)
a_end = (-4 + np.sqrt(16 + 6 * dose / sites)) / 3
assert abs(quad(lambda a: 4 * (1 + 0.75 * a), 0, a_end)[0]
           * sites / dose - 1) < 1e-9
end_reach = [a_end * 4 * A / p for A, p in zip(exact_area, perimeter)]
free_path = kT / (ROOT2 * np.pi * (0.37e-9)**2 * const.torr) * 1e6
trench_area = 2 * quad(half_width, 0, DEPTH, points=KNOT_Z[1:-1])[0]

# ---- printed results
print(f"Growth per cycle {GROWTH} nm; pixel {H} nm; depth {DEPTH:.0f} nm")
print("Wall knots, depth (nm):", KNOT_Z)
print("Wall knots, half-width (nm):", KNOT_HALF)
print(f"Trench area {trench_area:.0f} nm^2")
for i, name in enumerate(("Lower", "Upper")):
    v = voids[i]
    zv = z[np.any(v["mask"], axis=1)]
    t_exact = exact_cycle[i] * GROWTH
    print(f"{name} void: grid sealing cycle {v['cycle']}, "
          f"film {v['cycle'] * GROWTH:.2f} nm")
    print(f"  sealing cycle from exact neck: {exact_cycle[i]}, "
          f"film {t_exact:.2f} nm")
    print(f"  area: grid {v['area']:.0f}, true distance "
          f"{exact_area[i]:.0f} nm^2")
    print(f"  depth range on this grid {zv[0]:.1f} to {zv[-1]:.1f} nm; "
          f"inscribed radius {v['radius']:.2f} nm")
    print(f"  mean area slope with further film {perimeter[i]:.0f} nm")
    early = lobe_area(NECKS[i] - molecule / 2, LOBES[i])
    print(f"  area if sealed at molecular gap: {early:.0f} nm^2")
    print(f"  area if film 5% thinner inside: "
          f"{lobe_area(0.95 * t_exact, LOBES[i]):.0f} nm^2")
    print(f"  diffusive pulse estimate at molecular gap, if nearly all entering molecules react: {pulse_needed[i]:.4f} s")
    print(f"  reach per pulse from open end just after closure, for a sharp, fully absorbing front: "
          f"{end_reach[i] / 1000:.2f} um")
total = sum(v["area"] for v in voids)
print(f"Total void area {total:.0f} nm^2 = "
      f"{100 * total / trench_area:.1f} % of trench")
print(f"Unresolved specks {unresolved:.2f} nm^2; radius limit "
      f"{3 * H / ROOT2:.2f} nm")
for h, (vs, _) in grid_results.items():
    print(f"Pixel {h} nm: cycles {vs[0]['cycle']}, {vs[1]['cycle']}; "
          f"areas {vs[0]['area']:.0f}, {vs[1]['area']:.0f} nm^2")
print(f"Centre distance minus true distance: {excess.min():.3f} to "
      f"{excess.max():.3f} nm")
print(f"Film-distance identity error after pinch-off: {shift.min():.3f} "
      f"to {shift.max():.3f} nm")
print(f"Step {loss_step} nm, pixel 0.5 nm: lower neck seals at cycle "
      f"{cycle_single} (one map), {cycle_redone} (recomputed)")
print(f"Step {GROWTH} nm, pixel 0.5 nm: recomputed map coats "
      f"{stalled} pixels per cycle")
print(f"Circular cavity R={R:.0f}, w={w:.0f} nm: void grid "
      f"{cavity_grid:.2f}, formula {cavity_formula:.2f} nm^2")
print(f"  plain disc of radius R-w: {disc_area:.2f} nm^2")
print("Slot transmission / diffusive estimate, by length/width:",
      ", ".join(f"{L}: {r:.2f}" for L, r in slot_ratio.items()))
print(f"Process: {temperature:.0f} K, {pressure_torr} Torr precursor, "
      f"pulse {pulse} s")
print(f"Molecule: diameter {molecule} nm, mass {mass_u} u; "
      f"film density {density} g/cm^3")
print(f"Al atoms added per cycle {sites:.2f} nm^-2; supplied dose "
      f"{dose:.3g} nm^-2")
print(f"Mean free path at 1 Torr (0.37 nm molecules) {free_path:.0f} um")
print("ALL CHECKS PASSED")
```

Printed output:

```
Growth per cycle 0.11 nm; pixel 0.25 nm; depth 300 nm
Wall knots, depth (nm): [0.0, 30.0, 100.0, 170.0, 230.0, 300.0]
Wall knots, half-width (nm): [22.0, 18.0, 30.0, 15.0, 26.0, 10.0]
Trench area 13024 nm^2
Lower void: grid sealing cycle 136, film 14.96 nm
  sealing cycle from exact neck: 137, film 15.07 nm
  area: grid 1418, true distance 1413 nm^2
  depth range on this grid 175.4 to 284.6 nm; inscribed radius 10.91 nm
  mean area slope with further film 220 nm
  area if sealed at molecular gap: 1499 nm^2
  area if film 5% thinner inside: 1591 nm^2
  diffusive pulse estimate at molecular gap, if nearly all entering molecules react: 0.0511 s
  reach per pulse from open end just after closure, for a sharp, fully absorbing front: 1.43 um
Upper void: grid sealing cycle 163, film 17.93 nm
  sealing cycle from exact neck: 164, film 18.04 nm
  area: grid 1439, true distance 1436 nm^2
  depth range on this grid 35.6 to 146.9 nm; inscribed radius 11.95 nm
  mean area slope with further film 224 nm
  area if sealed at molecular gap: 1518 nm^2
  area if film 5% thinner inside: 1656 nm^2
  diffusive pulse estimate at molecular gap, if nearly all entering molecules react: 0.0587 s
  reach per pulse from open end just after closure, for a sharp, fully absorbing front: 1.43 um
Total void area 2857 nm^2 = 21.9 % of trench
Unresolved specks 0.00 nm^2; radius limit 0.53 nm
Pixel 1.0 nm: cycles 132, 160; areas 1466, 1454 nm^2
Pixel 0.5 nm: cycles 135, 162; areas 1420, 1434 nm^2
Pixel 0.25 nm: cycles 136, 163; areas 1418, 1439 nm^2
Centre distance minus true distance: 0.001 to 0.245 nm
Film-distance identity error after pinch-off: 0.000 to 0.248 nm
Step 0.7 nm, pixel 0.5 nm: lower neck seals at cycle 22 (one map), 30 (recomputed)
Step 0.11 nm, pixel 0.5 nm: recomputed map coats 0 pixels per cycle
Circular cavity R=20, w=8 nm: void grid 464.29, formula 465.58 nm^2
  plain disc of radius R-w: 452.39 nm^2
Slot transmission / diffusive estimate, by length/width: 5: 1.02, 10: 1.14, 20: 1.31, 50: 1.58
Process: 473 K, 0.1 Torr precursor, pulse 0.1 s
Molecule: diameter 0.6 nm, mass 72.1 u; film density 3.0 g/cm^3
Al atoms added per cycle 3.90 nm^-2; supplied dose 1.9e+04 nm^-2
Mean free path at 1 Torr (0.37 nm molecules) 81 um
ALL CHECKS PASSED
```
